# Steady Dopant Pileup Ahead of a Constant-Velocity Silicide Interface: test program

```python
"""Steady dopant pileup ahead of a silicide interface moving at speed v.

Result under test, at distance xi into the silicon from the interface:
    C(xi) = C0 * (1 + (1/K - 1) * exp(-xi/L)),  K = beta*k,  L = D/v
C0: initial doping; D: dopant diffusivity in silicon;
k: silicide/silicon concentration ratio at the interface;
beta: silicide volume formed per silicon volume consumed.
Scaled variables: z = xi/L, tau = consumed silicon depth/L, c = C/C0.
The evolution solver uses Fick's law with constant D, dopant
conservation and interface partition, not the steady formula.
Material inputs are rough typical values; k, v and C0 are chosen.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf, erfc


def check_lab_frame():
    """Diffusion equation and total dopant budget in fixed coordinates."""
    x, t, D, v, k, beta, C0, X = sp.symbols(
        "x t D v k beta C0 X", positive=True)
    C = C0 * (1 + (1 / (beta * k) - 1) * sp.exp(-v * (x - v * t) / D))
    assert sp.simplify(sp.diff(C, t) - D * sp.diff(C, x, 2)) == 0
    silicide_dose = beta * v * t * k * C.subs(x, v * t)
    silicon_dose = sp.integrate(C, (x, v * t, X))
    inflow = D * sp.diff(C, x).subs(x, X)
    budget = sp.diff(silicide_dose + silicon_dose, t) - inflow
    assert sp.simplify(sp.expand(budget)) == 0


def evolve(K, depths, mixed=False, dz=0.04, z_max=25.0):
    """Finite volumes from uniform doping; mixed = uniform silicide."""
    z = np.linspace(0, z_max, int(round(z_max / dz)) + 1)

    def rate(tau, c):
        flow = (c[1:] - c[:-1]) / dz + (c[1:] + c[:-1]) / 2
        change = np.zeros_like(c)
        capacity = dz / 2 + (K * tau if mixed else 0.0)
        change[0] = (flow[0] - K * c[0]) / capacity
        change[1:-1] = (flow[1:] - flow[:-1]) / dz
        return change

    sol = solve_ivp(rate, (0, depths[-1]), np.ones_like(z),
                    method="LSODA", t_eval=depths, rtol=1e-8,
                    atol=1e-10, lband=1, uband=1)
    assert sol.success
    return z, sol.y.T


def interface_transient(K, tau):
    """Derived interface concentration C(0)/C0, frozen silicide."""
    root = np.sqrt(tau)
    last = ((2 * K - 1) * np.exp(-K * (1 - K) * tau)
            * erfc((2 * K - 1) * root / 2))
    return (1 + erf(root / 2) + last) / (2 * K)


def tail_amplitude(K, u, width):
    """Far exponential amplitude with dopant energy u*kT*exp(-z/width)."""
    def slope(z, c):
        return -(c - 1) + u / width * np.exp(-z / width) * c
    end = 12 * width
    sol = solve_ivp(slope, (0, end), [1 / K], rtol=1e-9, atol=1e-11)
    assert sol.success
    return (sol.y[0, -1] - 1) * np.exp(end)


check_lab_frame()

# Rough material inputs and chosen operating conditions
kB_eV = const.k / const.e
D_prefactor, D_barrier = 0.8, 3.5          # cm2/s, eV
vol_Si, vol_Co, vol_CoSi2 = 0.0200, 0.0111, 0.0386   # nm3
plane_spacing = 0.136                      # nm
eps_r = 11.7
T = const.convert_temperature(950.0, "Celsius", "Kelvin")
v = 0.02                                   # nm/s
k = 0.3
C0 = 1e18                                  # cm^-3


def diffusivity(temperature):
    """Thermal boron diffusivity in cm2/s."""
    return D_prefactor * np.exp(-D_barrier / (kB_eV * temperature))


kT = kB_eV * T
beta = vol_CoSi2 / (2 * vol_Si)
K = beta * k
D_cm = diffusivity(T)
D = D_cm * 1e14                            # nm2/s
L = D / v                                  # nm
metal_rate = v * vol_Co / (2 * vol_Si)     # nm/s
peak = C0 / K
dose = C0 * (1 / K - 1) * L * 1e-7         # cm^-2

# Evolution against the steady profile and the transient formula
z, states = evolve(K, [60.0])
steady = 1 + (1 / K - 1) * np.exp(-z)
profile_error = np.max(np.abs(states[-1] - steady))
assert profile_error < 2e-3
numeric_dose = np.trapezoid(states[-1] - 1, z) if hasattr(
    np, "trapezoid") else np.trapz(states[-1] - 1, z)
assert abs(numeric_dose / (1 / K - 1) - 1) < 2e-3
transient_error = 0.0
for K_test in (0.1, K, 0.7, 2.0):
    taus = np.array([0.5, 2.0, 8.0])
    _, states = evolve(K_test, taus)
    formula = interface_transient(K_test, taus)
    error = np.max(np.abs(states[:, 0] / formula - 1))
    transient_error = max(transient_error, error)
assert transient_error < 3e-3
_, states = evolve(0.1, [30.0, 40.0])
gap = 1 / 0.1 - states[:, 0]
decay_rate = np.log(gap[0] / gap[1]) / 10
assert abs(decay_rate / (0.1 * 0.9) - 1) < 0.01
tau90 = brentq(lambda s: K * interface_transient(K, s) - 0.9, 0.01, 60)

# Rapid dopant mixing throughout the silicide
depths_nm = np.array([100.0, 300.0])
_, states = evolve(K, depths_nm / L, mixed=True)
mixed_values = states[:, 0]
frozen_values = interface_transient(K, depths_nm / L)
mixed_estimate = (depths_nm + L) / (K * depths_nm + L)
assert abs(mixed_values[-1] / mixed_estimate[-1] - 1) < 0.01
assert np.all(mixed_values < frozen_values)

# Hole-dependent boron diffusivity and the self-field
ni = 3.9e16 * T**1.5 * np.exp(-0.605 / kT)  # cm^-3, rough


def diffusivity_factor(c):
    """D(C)/D for c=C/C0, all diffusion through positive defects."""
    C = c * C0
    carriers = np.sqrt(C**2 + 4 * ni**2)
    return (C + carriers) / (2 * ni) * (1 + C / carriers)


def nonlinear_profile(x, y):
    excess = y[0] - 1
    return [-excess / (L * diffusivity_factor(y[0])), excess]


sol = solve_ivp(nonlinear_profile, (0, 40 * L), [1 / K, 0],
                rtol=1e-9, atol=1e-11)
assert sol.success
dose_integral = L * quad(diffusivity_factor, 1, 1 / K)[0]
assert abs(sol.y[1, -1] / dose_integral - 1) < 1e-4
dose_factor = dose_integral / (L * (1 / K - 1))

# Interface band bending, screened by carriers
carrier_density = np.sqrt(C0**2 + 4 * ni**2) * 1e6   # m^-3
debye = 1e9 * np.sqrt(eps_r * const.epsilon_0 * const.k * T
                      / (const.e**2 * carrier_density))
bending = 0.05                             # eV
u = bending / kT
for sign in (-1, 1):
    thin = tail_amplitude(K, sign * u, 0.001)
    assert abs(thin / (np.exp(sign * u) / K - 1) - 1) < 0.01
tail_attract = tail_amplitude(K, -u, debye / L)
tail_repel = tail_amplitude(K, u, debye / L)
assert tail_attract < 1 / K - 1 < tail_repel

# Ordinary thermal diffusion in a colder, faster reaction
T_cold = const.convert_temperature(500.0, "Celsius", "Kelvin")
v_cold = 0.5                               # nm/s
D_cold = diffusivity(T_cold)
L_cold = D_cold * 1e14 / v_cold
D_needed = v_cold * 5.0 * 1e-14            # cm2/s for L = 5 nm
assert L_cold < plane_spacing < L / 10

print("INPUTS (material values rough; k, v, C0 chosen)")
print(f"temperature = {T:.2f} K; kT = {kT:.4f} eV")
print(f"boron D prefactor = {D_prefactor:.1f} cm2/s")
print(f"boron D activation energy = {D_barrier:.1f} eV")
print(f"volume per Si atom = {vol_Si:.4f} nm3")
print(f"volume per Co atom = {vol_Co:.4f} nm3")
print(f"volume per CoSi2 unit = {vol_CoSi2:.4f} nm3")
print(f"interface speed v = {v:.3f} nm/s")
print(f"cobalt supply rate = {metal_rate:.5f} nm/s")
print(f"partition ratio k = {k:.3f}")
print(f"initial boron C0 = {C0:.2e} cm^-3")
print("STEADY PILEUP")
print(f"volume ratio beta = {beta:.4f}; K = {K:.4f}")
print(f"boron diffusivity D = {D_cm:.3e} cm2/s")
print(f"diffusion length L = {L:.2f} nm")
print(f"L / lattice-plane spacing = {L / plane_spacing:.1f}")
print(f"peak ratio C(0)/C0 = {1 / K:.3f}")
print(f"peak concentration = {peak:.3e} cm^-3")
print(f"silicide concentration = {C0 / beta:.3e} cm^-3")
print(f"excess dose = {dose:.3e} cm^-2")
for multiple in (1, 2, 3):
    ratio = 1 + (1 / K - 1) * np.exp(-multiple)
    print(f"C/C0 at {multiple} L ({multiple * L:.1f} nm) = {ratio:.3f}")
print("APPROACH TO STEADY STATE, FROZEN SILICIDE")
print(f"final decay depth = {L / (K * (1 - K)):.1f} nm Si")
print(f"depth for 90% of steady peak = {tau90 * L:.1f} nm Si")
print(f"time for 90% of steady peak = {tau90 * L / v:.0f} s")
print("NEGLECTED EFFECTS")
for s, f, m, q in zip(depths_nm, frozen_values,
                      mixed_values, mixed_estimate):
    print(f"C(0)/C0 at {s:.0f} nm consumed: frozen {f:.3f}, "
          f"mixed {m:.3f}, mixed estimate {q:.3f}")
print(f"intrinsic carrier density = {ni:.2e} cm^-3")
print(f"D(C)/D at C0 = {diffusivity_factor(1):.3f}")
print(f"D(C)/D at peak = {diffusivity_factor(1 / K):.3f}")
print(f"excess-dose factor from D(C) = {dose_factor:.3f}")
print(f"screening length = {debye:.2f} nm; over L = {debye / L:.3f}")
print(f"band-bending energy tested = {bending:.3f} eV")
print(f"tail amplitude / C0, no bending = {1 / K - 1:.3f}")
print(f"tail amplitude / C0, boron attracted = {tail_attract:.3f}")
print(f"tail amplitude / C0, boron repelled = {tail_repel:.3f}")
print("COLD CASE, ORDINARY THERMAL DIFFUSION")
print(f"temperature = {T_cold:.2f} K; speed = {v_cold:.2f} nm/s")
print(f"boron diffusivity = {D_cold:.2e} cm2/s")
print(f"formal D/v = {L_cold:.2e} nm")
print(f"lattice-plane spacing = {plane_spacing:.3f} nm")
print(f"D needed for L = 5 nm: {D_needed:.2e} cm2/s")
print(f"required enhancement = {D_needed / D_cold:.2e}")
print("NUMERICAL CHECKS")
print(f"largest steady-profile error / C0 = {profile_error:.1e}")
print(f"largest relative transient error = {transient_error:.1e}")
print(f"decay rate at K=0.1, per L consumed = {decay_rate:.5f}")
print("done: every assertion held")
```

Output:

```
INPUTS (material values rough; k, v, C0 chosen)
temperature = 1223.15 K; kT = 0.1054 eV
boron D prefactor = 0.8 cm2/s
boron D activation energy = 3.5 eV
volume per Si atom = 0.0200 nm3
volume per Co atom = 0.0111 nm3
volume per CoSi2 unit = 0.0386 nm3
interface speed v = 0.020 nm/s
cobalt supply rate = 0.00555 nm/s
partition ratio k = 0.300
initial boron C0 = 1.00e+18 cm^-3
STEADY PILEUP
volume ratio beta = 0.9650; K = 0.2895
boron diffusivity D = 3.034e-15 cm2/s
diffusion length L = 15.17 nm
L / lattice-plane spacing = 111.5
peak ratio C(0)/C0 = 3.454
peak concentration = 3.454e+18 cm^-3
silicide concentration = 1.036e+18 cm^-3
excess dose = 3.722e+12 cm^-2
C/C0 at 1 L (15.2 nm) = 1.903
C/C0 at 2 L (30.3 nm) = 1.332
C/C0 at 3 L (45.5 nm) = 1.122
APPROACH TO STEADY STATE, FROZEN SILICIDE
final decay depth = 73.7 nm Si
depth for 90% of steady peak = 112.2 nm Si
time for 90% of steady peak = 5608 s
NEGLECTED EFFECTS
C(0)/C0 at 100 nm consumed: frozen 3.043, mixed 2.650, mixed estimate 2.610
C(0)/C0 at 300 nm consumed: frozen 3.429, mixed 3.092, mixed estimate 3.089
intrinsic carrier density = 5.36e+18 cm^-3
D(C)/D at C0 = 1.199
D(C)/D at peak = 1.793
excess-dose factor from D(C) = 1.485
screening length = 2.52 nm; over L = 0.166
band-bending energy tested = 0.050 eV
tail amplitude / C0, no bending = 2.454
tail amplitude / C0, boron attracted = 1.064
tail amplitude / C0, boron repelled = 4.657
COLD CASE, ORDINARY THERMAL DIFFUSION
temperature = 773.15 K; speed = 0.50 nm/s
boron diffusivity = 1.23e-23 cm2/s
formal D/v = 2.45e-09 nm
lattice-plane spacing = 0.136 nm
D needed for L = 5 nm: 2.50e-14 cm2/s
required enhancement = 2.04e+09
NUMERICAL CHECKS
largest steady-profile error / C0 = 1.2e-04
largest relative transient error = 1.5e-04
decay rate at K=0.1, per L consumed = 0.09001
done: every assertion held
```
